# Leading Dielectric Eigenpotentials from Sternheimer Solves and Their Spectral Decay: a numerical check

```python
"""
Result under test: the operator A = -v^(1/2) chi0 v^(1/2) = eps_sym - 1 is
non-negative; its leading eigenpairs (lam_i, u_i) follow from subspace
iteration with Sternheimer solves; and for large i in three dimensions
  lam_i -> (16 pi m e^2/hbar^2) * [ integral n^(3/4) d3r / (6 pi^2 i) ]^(4/3).
Symbols: v = 4 pi e^2/q^2 Coulomb kernel, chi0 static independent-particle
response, n electron density (two electrons per orbital), eps_sym symmetrized
RPA dielectric operator. Numbers: hartree atomic units (hbar = m = e = 1).
Vectors on the grid are orthonormal: orbital values times sqrt(volume element).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.fft import rfftn, irfftn
from scipy.linalg import eigh, qr
from scipy.sparse.linalg import LinearOperator, eigsh

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CELL = 9.0
WELLS = [(2.0, (2.5, 4.5, 4.5)), (1.6, (6.5, 4.5, 4.5))]
WELL_WIDTH = 1.5
N_OCC = 2
WANTED, BLOCK = 10, 20


class Cell:
    """Periodic cubic cell with a pseudospectral Hamiltonian."""

    def __init__(self, n):
        self.n, self.size = n, n**3
        self.dv = (CELL / n) ** 3
        self.axis = np.arange(n) * CELL / n
        k = 2 * np.pi * np.fft.fftfreq(n, CELL / n)
        kz = 2 * np.pi * np.fft.rfftfreq(n, CELL / n)
        self.k2 = (k[:, None, None]**2 + k[None, :, None]**2
                   + kz[None, None, :]**2)
        safe = np.where(self.k2 > 0, self.k2, 1.0)
        self.root_v = np.where(self.k2 > 0, np.sqrt(4 * np.pi / safe), 0.0)
        self.pot = -sum(d * self.gaussian(c, WELL_WIDTH) for d, c in WELLS)
        self.energy, self.orb = self.occupied(self.pot)
        self.solves = 0

    def gaussian(self, centre, width):
        parts = []
        for c in centre:
            parts.append(sum(np.exp(-(self.axis - c + j * CELL)**2
                                    / (2 * width**2)) for j in range(-2, 3)))
        return np.einsum("i,j,k->ijk", *parts).ravel()

    def filt(self, x, factor):
        """Multiply every row of x by a function of the wave vector."""
        n = self.n
        y = rfftn(x.reshape(-1, n, n, n), axes=(1, 2, 3)) * factor
        return irfftn(y, s=(n, n, n), axes=(1, 2, 3)).reshape(x.shape)

    def ham(self, x, pot=None):
        pot = self.pot if pot is None else pot
        return self.filt(x, self.k2 / 2) + pot * x

    def occupied(self, pot):
        op = LinearOperator((self.size, self.size), dtype=float,
                            matvec=lambda x: self.ham(x.ravel(), pot))
        start = np.random.default_rng(1).normal(size=self.size)
        e, c = eigsh(op, k=N_OCC, which="SA", ncv=40, v0=start)
        order = np.argsort(e)
        return e[order], c[:, order]

    def project(self, x):
        return x - (x @ self.orb) @ self.orb.T

    def sternheimer(self, rhs, energy):
        """Preconditioned conjugate gradients in the space of empty states."""
        prec = 1 / (self.k2 / 2 + 1.0)
        r = self.project(rhs)
        x = np.zeros_like(r)
        target = 1e-9 * np.linalg.norm(r, axis=1)
        z = self.project(self.filt(r, prec))
        p, rz = z.copy(), np.sum(r * z, axis=1)
        self.solves += len(r)
        for _ in range(300):
            hp = self.project(self.ham(p) - energy * p)
            step = (rz / np.sum(p * hp, axis=1))[:, None]
            x += step * p
            r = r - step * hp
            if np.all(np.linalg.norm(r, axis=1) <= target):
                return x
            z = self.project(self.filt(r, prec))
            new = np.sum(r * z, axis=1)
            p = z + (new / rz)[:, None] * p
            rz = new
        raise RuntimeError("Sternheimer solver did not converge")

    def density_response(self, potentials):
        out = np.zeros_like(potentials)
        for e, c in zip(self.energy, self.orb.T):
            out += 4 * c * self.sternheimer(-potentials * c, e) / self.dv
        return out

    def apply_a(self, u):
        return -self.filt(self.density_response(self.filt(u, self.root_v)),
                          self.root_v)


def leading_pairs(cell, tol):
    """Subspace iteration with Rayleigh-Ritz on A."""
    u = np.random.default_rng(2).normal(size=(BLOCK, cell.size))
    u = qr(cell.filt(u, cell.root_v).T, mode="economic")[0].T
    history = []
    for _ in range(60):
        au = cell.apply_a(u)
        t = u @ au.T
        w, y = eigh((t + t.T) / 2)
        w, y = w[::-1], y[:, ::-1]
        u, au = y.T @ u, y.T @ au
        res = np.linalg.norm(au - w[:, None] * u, axis=1)
        history.append(res[WANTED - 1])
        if res[:WANTED].max() < tol:
            return w[:WANTED], u[:WANTED], history
        u = qr(au.T, mode="economic")[0].T
    raise RuntimeError("subspace iteration did not converge")


def weyl(index, integral):
    return 16 * np.pi * (integral / (6 * np.pi**2 * index)) ** (4 / 3)


# ---- two-well cell: Sternheimer density against finite differences ----
cell = Cell(11)
x, y, _ = np.meshgrid(cell.axis, cell.axis, cell.axis, indexing="ij")
probe = (np.cos(2 * np.pi * x / CELL)
         + np.sin(2 * np.pi * (x + y) / CELL)).ravel()
eta = 1e-3
dens = [2 * np.sum(cell.occupied(cell.pot + s * eta * probe)[1]**2, axis=1)
        / cell.dv for s in (1, -1)]
dn_fd = (dens[0] - dens[1]) / (2 * eta)
dn_st = cell.density_response(probe[None, :])[0]
fd_error = np.linalg.norm(dn_st - dn_fd) / np.linalg.norm(dn_fd)
assert fd_error < 1e-4

# ---- iterative eigenpairs ----
cell.solves = 0
lam, vec, history = leading_pairs(cell, 1e-6)
solves = cell.solves

# ---- dense reference: explicit sum over all empty states ----
h_dense = cell.ham(np.eye(cell.size))
e_all, c_all = eigh((h_dense + h_dense.T) / 2)
gap = e_all[N_OCC] - e_all[N_OCC - 1]
assert gap > 0.1
minus_chi = np.zeros((cell.size, cell.size))
empty = c_all[:, N_OCC:]
for v in range(N_OCC):
    green = (empty / (e_all[N_OCC:] - e_all[v])) @ empty.T
    c = c_all[:, v]
    minus_chi += 4 * c[:, None] * green * c[None, :] / cell.dv
a_dense = cell.filt(cell.filt(minus_chi, cell.root_v).T.copy(), cell.root_v)
a_dense = (a_dense + a_dense.T) / 2
lam_all = eigh(a_dense, eigvals_only=True)[::-1]
assert lam_all[-1] > -1e-9
dense_error = np.max(np.abs(lam - lam_all[:WANTED]))
assert dense_error < 1e-7
vector_residual = np.max(np.linalg.norm(vec @ a_dense - lam[:, None] * vec,
                                        axis=1))
assert vector_residual < 1e-5

# ---- convergence factor of the iteration ----
rate_theory = lam_all[BLOCK] / lam_all[WANTED - 1]
rate_seen = (history[-1] / history[-4]) ** (1 / 3)
# finite iteration count: faster-decaying components still contribute
assert 0.7 < rate_seen / rate_theory < 1.15

# ---- truncated inverse and polarization energy ----
inverse = np.linalg.inv(np.eye(cell.size) + a_dense)
low_rank = np.eye(cell.size) - (vec.T * (lam / (1 + lam))) @ vec
norm_error = abs(eigsh(inverse - low_rank, k=1, which="LM",
                       return_eigenvectors=False)[0])
norm_theory = lam_all[WANTED] / (1 + lam_all[WANTED])
assert abs(norm_error - norm_theory) < 1e-6
charge = cell.gaussian(WELLS[0][1], 1.0) / (2 * np.pi) ** 1.5
source = cell.filt(charge, cell.root_v) * np.sqrt(cell.dv)
pol_full = 0.5 * source @ (inverse @ source - source)
overlap = vec @ source
pol_low = -0.5 * np.sum(lam / (1 + lam) * overlap**2)
pol_bound = 0.5 * norm_theory * (source @ source - overlap @ overlap)
assert -1e-9 <= pol_low - pol_full <= pol_bound + 1e-9

# ---- finer grid ----
fine = Cell(15)
lam_fine = leading_pairs(fine, 1e-3)[0]
grid_change = np.abs(lam / lam_fine - 1)
assert grid_change[0] < 0.01 and grid_change.max() < 0.1
density = 2 * np.sum(cell.orb**2, axis=1) / cell.dv
cell_integral = np.sum(density**0.75) * cell.dv


# ---- harmonic trap (frequency 1, two electrons): decay law ----
def minus_second_derivative(points, length):
    j = np.arange(1, points + 1)
    s = np.sqrt(2 / (points + 1)) * np.sin(np.pi * np.outer(j, j)
                                           / (points + 1))
    return (s * (j * np.pi / length)**2) @ s


POINTS, RADIUS, L_MAX = 200, 8.0, 40
r = np.arange(1, POINTS + 1) * RADIUS / (POINTS + 1)
d2 = minus_second_derivative(POINTS, RADIUS)
phi = np.pi**-0.75 * np.exp(-r**2 / 2)
ground = r * phi / np.linalg.norm(r * phi)
spectrum = []
for l in range(L_MAX + 1):
    laplace = d2 + np.diag(l * (l + 1) / r**2)
    shifted = laplace / 2 + np.diag(r**2 / 2 - 1.5)
    if l == 0:
        p0 = np.outer(ground, ground)
        green = np.linalg.inv(shifted + p0) - p0
    else:
        green = np.linalg.inv(shifted)
    resp = 4 * phi[:, None] * green * phi[None, :]
    channel = eigh((resp + resp.T) / 2, laplace / (4 * np.pi),
                   eigvals_only=True)
    spectrum.append(np.repeat(channel, 2 * l + 1))
trap = np.sort(np.concatenate(spectrum))[::-1]
assert spectrum[-1].max() < trap[3800]  # no missing angular momenta
fine_r = np.linspace(0, 12, 4001)
n_trap = 2 * np.pi**-1.5 * np.exp(-fine_r**2)
trap_integral = np.trapezoid(4 * np.pi * fine_r**2 * n_trap**0.75, fine_r) \
    if hasattr(np, "trapezoid") else \
    np.trapz(4 * np.pi * fine_r**2 * n_trap**0.75, fine_r)


def window_ratio(i):
    """Mean of computed/asymptotic over a window of indices around i."""
    idx = np.arange(int(0.8 * i), int(1.25 * i) + 1)
    return np.mean(trap[idx - 1] / weyl(idx, trap_integral))


ratios = {i: window_ratio(i) for i in (100, 300, 1000, 3000)}
assert abs(ratios[3000] - 1) < 0.1
assert abs(ratios[3000] - 1) < abs(ratios[100] - 1)
idx = np.arange(300, 3001)
slope = np.polyfit(np.log(idx), np.log(trap[idx - 1]), 1)[0]
assert abs(slope + 4 / 3) < 0.08

# ---- short-wave response of the trap: -chi0(q,q) -> 4 m N/(hbar^2 q^2) ----
xs = np.arange(1, POINTS + 1) * 16 / (POINTS + 1) - 8
h1 = minus_second_derivative(POINTS, 16.0) / 2 + np.diag(xs**2 / 2 - 0.5)
g1 = np.exp(-xs**2 / 2)
g1 /= np.linalg.norm(g1)
p1 = np.outer(g1, g1)
green1 = np.linalg.inv(h1 + p1) - p1
short = {}
for q in (6.0, 12.0):
    wave = np.exp(1j * q * xs) * g1
    short[q] = 4 * np.real(wave.conj() @ green1 @ wave) / (4 * 2 / q**2)
assert abs(short[12.0] - 1) < 0.03
assert abs(short[12.0] - 1) < abs(short[6.0] - 1)

# ---- output ----
print(f"cell edge {CELL:.1f} bohr, well width {WELL_WIDTH:.1f} bohr")
for depth, centre in WELLS:
    print(f"well depth {depth:.1f} hartree at {centre} bohr")
print(f"electrons {2 * N_OCC}, grid points per edge {cell.n}")
print("occupied energies (hartree):", np.round(cell.energy, 5))
print(f"gap {gap:.5f} hartree = {gap * HARTREE_EV:.3f} eV")
print(f"Sternheimer vs finite-difference density, rel. error {fd_error:.1e}")
print(f"pairs wanted {WANTED}, block size {BLOCK}")
print(f"cycles {len(history)}, Sternheimer solves {solves}")
print(f"empty states in dense reference {cell.size - N_OCC}")
print("i, lambda_i iterative, lambda_i dense, lambda_i on finer grid:")
for i in range(WANTED):
    print(f"  {i + 1:2d} {lam[i]:.6f} {lam_all[i]:.6f} {lam_fine[i]:.4f}")
print(f"largest eigenvalue difference, iterative - dense {dense_error:.1e}")
print(f"finer grid points per edge {fine.n}, "
      f"largest rel. change {100 * grid_change.max():.2f} %")
print(f"lambda_11 {lam_all[WANTED]:.6f}, lambda_21 {lam_all[BLOCK]:.6f}")
print(f"convergence factor: predicted {rate_theory:.3f}, "
      f"measured {rate_seen:.3f}")
print(f"norm error of truncated inverse: computed {norm_error:.6f}, "
      f"predicted {norm_theory:.6f}")
print("test charge: Gaussian, 1 e, width 1.0 bohr, at the deeper well of every cell, with neutralizing background")
print(f"polarization energy, full inverse {pol_full:.6f} hartree "
      f"= {pol_full * HARTREE_EV:.4f} eV")
print(f"polarization energy, {WANTED} eigenpotentials {pol_low:.6f} hartree")
print(f"truncation error {pol_low - pol_full:.6f} hartree, "
      f"bound {pol_bound:.6f} hartree")
print(f"two-well integral of n^(3/4) {cell_integral:.4f} bohr^(3/4)")
print(f"two-well lambda_20: computed {lam_all[19]:.5f}, "
      f"asymptotic {weyl(20, cell_integral):.5f}")
print("harmonic trap: frequency 1 hartree/hbar, 2 electrons")
print(f"trap radius {RADIUS:.1f} bohr, radial points {POINTS}, l max {L_MAX}")
print(f"trap integral of n^(3/4) {trap_integral:.4f} bohr^(3/4)")
print("trap lambda 1, 2, 5, 10:", np.round(trap[[0, 1, 4, 9]], 5))
for i, ratio in ratios.items():
    print(f"trap i={i}: lambda {trap[i - 1]:.3e}, asymptotic "
          f"{weyl(i, trap_integral):.3e}, window ratio {ratio:.4f}")
print(f"trap log-log slope, i = 300 to 3000: {slope:.4f}")
for q, ratio in short.items():
    print(f"short-wave response / limit at q={q:.0f} per bohr: {ratio:.4f}")
print("all good")
```

It prints:

```
cell edge 9.0 bohr, well width 1.5 bohr
well depth 2.0 hartree at (2.5, 4.5, 4.5) bohr
well depth 1.6 hartree at (6.5, 4.5, 4.5) bohr
electrons 4, grid points per edge 11
occupied energies (hartree): [-0.92765 -0.65349]
gap 0.21688 hartree = 5.902 eV
Sternheimer vs finite-difference density, rel. error 6.8e-06
pairs wanted 10, block size 20
cycles 15, Sternheimer solves 600
empty states in dense reference 1329
i, lambda_i iterative, lambda_i dense, lambda_i on finer grid:
   1 1.182922 1.182922 1.1830
   2 0.751476 0.751476 0.7527
   3 0.739654 0.739654 0.7382
   4 0.739654 0.739654 0.7382
   5 0.584214 0.584214 0.5827
   6 0.584214 0.584214 0.5827
   7 0.411529 0.411529 0.4130
   8 0.334216 0.334216 0.3361
   9 0.193613 0.193613 0.1928
  10 0.193613 0.193613 0.1928
largest eigenvalue difference, iterative - dense 1.6e-12
finer grid points per edge 15, largest rel. change 0.56 %
lambda_11 0.188336, lambda_21 0.078215
convergence factor: predicted 0.404, measured 0.402
norm error of truncated inverse: computed 0.158487, predicted 0.158487
test charge: Gaussian, 1 e, width 1.0 bohr, at the deeper well of every cell, with neutralizing background
polarization energy, full inverse -0.029572 hartree = -0.8047 eV
polarization energy, 10 eigenpotentials -0.026975 hartree
truncation error 0.002598 hartree, bound 0.008846 hartree
two-well integral of n^(3/4) 9.4730 bohr^(3/4)
two-well lambda_20: computed 0.07821, asymptotic 0.08040
harmonic trap: frequency 1 hartree/hbar, 2 electrons
trap radius 8.0 bohr, radial points 200, l max 40
trap integral of n^(3/4) 3.9775 bohr^(3/4)
trap lambda 1, 2, 5, 10: [0.57845 0.57845 0.10726 0.05065]
trap i=100: lambda 2.875e-03, asymptotic 2.957e-03, window ratio 0.9806
trap i=300: lambda 6.441e-04, asymptotic 6.834e-04, window ratio 0.9909
trap i=1000: lambda 1.311e-04, asymptotic 1.372e-04, window ratio 0.9901
trap i=3000: lambda 3.147e-05, asymptotic 3.172e-05, window ratio 0.9932
trap log-log slope, i = 300 to 3000: -1.3293
short-wave response / limit at q=6 per bohr: 1.0631
short-wave response / limit at q=12 per bohr: 1.0143
all good
```
